# Why LDA and GGA overestimate the polarizability of hydrogen chains: test program

```python
"""Polarizability of hydrogen chains: semilocal functionals against Hartree-Fock.

Result under test: from H2 to H12 the ratio alpha(LDA or PBE)/alpha(HF) grows,
and the semilocal response potential has no drop from unit to unit against the
applied field, whereas the local exact-exchange potential (OEP) has.
How the LDA excess divides between the field-free orbitals and the response
depends strongly on the Gaussians that expand the OEP. The H12 comparison below
holds for the small expansion used here and does not settle that division.
Symbols: F field (electron potential energy +F z), alpha = -Tr(D z)/F,
D density matrix, J Hartree matrix, K exchange integrals, v_x local exchange
potential, g trial potentials, f xc kernel of LDA. Hartree atomic units.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from pyscf import gto, scf, dft, cc, ao2mo, lib

LDA, PBE = "lda_x,lda_c_pw", "pbe,pbe"
BOND, GAP, FIELD = 2.0, 3.0, 5e-4
CELL = BOND + GAP
REG = 1e-4                      # regularization of the OEP equation
EXPONENTS = (0.15, 0.6)         # Gaussians that expand the potential


def chain(units):
    atoms = []
    for m in range(units):
        centre = (m - (units - 1) / 2) * CELL
        atoms += [("H", (0, 0, centre - BOND / 2)),
                  ("H", (0, 0, centre + BOND / 2))]
    return gto.M(atom=atoms, unit="Bohr", basis="6-31g**", verbose=0)


def core(mol, field):
    return (mol.intor("int1e_kin") + mol.intor("int1e_nuc")
            + field * mol.intor("int1e_r")[2])


def mean_field(mol, xc, field, level=1):
    if xc is None:
        mf = scf.RHF(mol)
    else:
        mf = dft.RKS(mol)
        mf.xc = xc
        mf.grids.level = level
    h = core(mol, field)
    mf.get_hcore = lambda *args: h
    mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, 80
    mf.kernel()
    assert mf.converged
    return mf


def polarizability(mol, dm, field=FIELD):
    return -np.sum(dm * mol.intor("int1e_r")[2]) / field


def grid_data(mol):
    grids = dft.gen_grid.Grids(mol)
    grids.level = 1
    grids.build()
    return grids.coords, grids.weights, dft.numint.eval_ao(mol, grids.coords)


def trial_potentials(mol, grid, exponents=EXPONENTS):
    coords, weights, ao = grid
    mats = []
    for centre in mol.atom_coords():
        r2 = np.sum((coords - centre) ** 2, axis=1)
        for a in exponents:
            mats.append(ao.T @ (ao * (weights * np.exp(-a * r2))[:, None]))
    return np.array(mats)


def hf_energy(mol, h, eri, fock, overlap):
    """HF energy of the determinant built from the orbitals of 'fock'."""
    c = eigh(fock, overlap)[1][:, :mol.nelectron // 2]
    dm = 2 * c @ c.T
    j, k = scf.hf.dot_eri_dm(eri, dm, hermi=1)
    return np.sum(dm * (h + j / 2 - k / 4)) + mol.energy_nuc()


def solve_oep(mol, field, start_fock, g):
    """Self-consistent exchange-only OEP, v_x = -v_H/N + sum_t b_t g_t."""
    h, s = core(mol, field), mol.intor("int1e_ovlp")
    eri = mol.intor("int2e", aosym="s8")
    n_el = mol.nelectron
    no = n_el // 2
    mixer = lib.diis.DIIS()
    mixer.space, mixer.verbose = 10, 0
    fock = start_fock
    for _ in range(200):
        e, c = eigh(fock, s)
        co, cv = c[:, :no], c[:, no:]
        dm = 2 * co @ co.T
        j, k = scf.hf.dot_eri_dm(eri, dm, hermi=1)
        gaps = (e[None, no:] - e[:no, None]).ravel()
        g_ia = (np.matmul(co.T, g) @ cv).reshape(len(g), -1)
        target = (co.T @ (-k / 2 + j / n_el) @ cv).ravel()
        a = (g_ia / gaps) @ g_ia.T
        b = np.linalg.solve(a + REG * np.eye(len(g)), (g_ia / gaps) @ target)
        vx = -j / n_el + np.tensordot(b, g, 1)
        new = h + j + vx
        error = new - fock
        if abs(error).max() < 1e-7:
            break
        fock = mixer.update(new, xerr=error)
    else:
        raise AssertionError("OEP iteration did not converge")
    return dict(dm=dm, e=e, c=c, vx=vx, b=b, fock=fock, h=h, eri=eri, s=s,
                energy=hf_energy(mol, h, eri, fock, s))


def central_drop(mol, v):
    """Change of v between the two central units, in units of F*CELL."""
    s = mol.intor("int1e_ovlp")
    slices = mol.aoslice_by_atom()
    units = mol.natm // 2
    value = []
    for m in (units // 2 - 1, units // 2):
        bonding = np.zeros(mol.nao)
        for atom in (2 * m, 2 * m + 1):
            first = slices[atom, 2]
            bonding[first:first + 2] = 1.0      # the two s functions
        value.append(bonding @ v @ bonding / (bonding @ s @ bonding))
    return (value[1] - value[0]) / (FIELD * CELL)


class PairResponse:
    """Static Kohn-Sham response in the space of occupied-virtual pairs."""

    def __init__(self, mol, e, c, grid):
        no = mol.nelectron // 2
        self.co, self.cv = c[:, :no], c[:, no:]
        self.gaps = (e[None, no:] - e[:no, None]).ravel()
        self.z = self.pairs(mol.intor("int1e_r")[2])
        eri = mol.intor("int2e", aosym="s8")
        self.hartree = ao2mo.kernel(
            eri, (self.co, self.cv, self.co, self.cv), compact=False)
        _, weights, ao = grid
        occ, vir = ao @ self.co, ao @ self.cv
        rho = 2 * np.sum(occ ** 2, axis=1)
        fxc = dft.libxc.eval_xc(LDA, rho, spin=0, deriv=2)[2]
        f = np.where(rho > 1e-9, np.ravel(fxc[0]), 0.0)
        self.f_max = f[rho > 1e-9].max()
        prod = (occ[:, :, None] * vir[:, None, :]).reshape(len(rho), -1)
        self.lda = prod.T @ (prod * (weights * f)[:, None])

    def pairs(self, matrix):
        return (self.co.T @ matrix @ self.cv).ravel()

    def alpha(self, use_lda_kernel, extra=None):
        kernel = self.hartree + (self.lda if use_lda_kernel else 0)
        drive = self.z if extra is None else self.z + self.pairs(extra)
        return 4 * self.z @ np.linalg.solve(
            np.diag(self.gaps) + 4 * kernel, drive)


def dimer_counteraction(v_rep, link=0.03, bias=0.02):
    """Two dimers (T=1): HF density, inverted to a local site potential."""
    hop = np.zeros((4, 4))
    for p, q, value in ((0, 1, -1.0), (2, 3, -1.0), (1, 2, -link)):
        hop[p, q] = hop[q, p] = value
    ext = bias * np.array([-0.5, -0.5, 0.5, 0.5])
    partner = [1, 0, 3, 2]

    def density_matrix(matrix):
        e, c = np.linalg.eigh(matrix)
        return 2 * c[:, :2] @ c[:, :2].T, e, c

    dm = density_matrix(hop + np.diag(ext))[0]
    for _ in range(400):
        n = np.diag(dm)
        fock = hop + np.diag(ext + v_rep * (n[partner] - 1))
        for p, q in ((0, 1), (1, 0), (2, 3), (3, 2)):
            fock[p, q] -= v_rep * dm[p, q] / 2
        dm = density_matrix(fock)[0]
    target = np.diag(dm).copy()
    v = ext.copy()
    for _ in range(40):
        trial, e, c = density_matrix(hop + np.diag(v))
        chi = np.zeros((4, 4))
        for i in (0, 1):
            for a in (2, 3):
                w = c[:, i] * c[:, a]
                chi += 4 * np.outer(w, w) / (e[i] - e[a])
        v = v + np.linalg.pinv(chi, rcond=1e-10) @ (target - np.diag(trial))
    trial = density_matrix(hop + np.diag(v))[0]
    assert abs(np.diag(trial) - target).max() < 1e-12
    vx = v - ext - v_rep * (target[partner] - 1)
    return -(vx[2:].mean() - vx[:2].mean()) / bias


print(f"bond {BOND} bohr, gap {GAP} bohr, cell {CELL} bohr, field {FIELD} au")
print("basis 6-31G**; polarizabilities alpha_zz in bohr^3")

# Two-dimer model: fraction of the bias cancelled by the local exchange
# potential that reproduces the HF density
for v_rep in (0.5, 1.0):
    numeric = dimer_counteraction(v_rep)
    formula = 1 - (2 / (2 + v_rep)) ** 3
    assert abs(numeric - formula) < 0.01
    print(f"dimers V/T={v_rep}: cancelled fraction {numeric:.4f} (inversion),"
          f" {formula:.4f} (formula)")

# Chains by finite field
alpha, drops = {}, {}
for units in range(1, 7):
    mol = chain(units)
    grid = grid_data(mol)
    g = trial_potentials(mol, grid)
    hf = mean_field(mol, None, FIELD)
    lda = mean_field(mol, LDA, FIELD)
    pbe = mean_field(mol, PBE, FIELD)
    oep = solve_oep(mol, FIELD, lda.get_fock(), g)
    assert oep["energy"] > hf.e_tot - 1e-8
    row = [polarizability(mol, d) for d in
           (hf.make_rdm1(), lda.make_rdm1(), pbe.make_rdm1(), oep["dm"])]
    alpha[units] = np.array(row)
    print(f"H{2*units} alpha: HF {row[0]:.2f}, LDA {row[1]:.2f}, "
          f"PBE {row[2]:.2f}, OEP {row[3]:.2f}")
    if units % 2 == 0:
        v_semi = [m._numint.nr_rks(mol, m.grids, m.xc, m.make_rdm1())[2]
                  for m in (lda, pbe)]
        drops[units] = [central_drop(mol, v) for v in (*v_semi, oep["vx"])]
        ramp = FIELD * mol.intor("int1e_r")[2]
        assert abs(central_drop(mol, ramp) - 1) < 1e-8
    if units == 2:
        # energy gradient with respect to the potential, by finite differences
        step = 1e-3
        args = (mol, oep["h"], oep["eri"])
        slope = [(hf_energy(*args, oep["fock"] + step * gt, oep["s"])
                  - hf_energy(*args, oep["fock"] - step * gt, oep["s"]))
                 / (2 * step) for gt in g]
        assert np.allclose(slope, -4 * REG * oep["b"], atol=3e-6)
        fine = mean_field(mol, LDA, FIELD, level=3)
        fine_alpha = polarizability(mol, fine.make_rdm1())
        assert abs(fine_alpha / row[1] - 1) < 5e-3
    if units == 4:
        other = trial_potentials(mol, grid, (0.1, 0.3, 0.9))
        alt = solve_oep(mol, FIELD, lda.get_fock(), other)
        alt_alpha = polarizability(mol, alt["dm"])
        assert abs(alt_alpha / row[3] - 1) < 0.05
        # correlated reference from energies
        big = 3e-3
        energies = []
        for field in (0.0, big):
            solver = cc.CCSD(mean_field(mol, None, field))
            solver.conv_tol, solver.verbose = 1e-9, 0
            solver.kernel()
            assert solver.converged
            energies.append(solver.e_tot)
        cc_alpha = -2 * (energies[1] - energies[0]) / big ** 2
        assert abs(row[0] - cc_alpha) < abs(row[1] - cc_alpha)

assert abs(alpha[1][3] / alpha[1][0] - 1) < 2e-3      # H2: OEP equals HF
ratios = np.array([alpha[u][1:] / alpha[u][0] for u in range(1, 7)])
assert np.all(np.diff(ratios[:, 0]) > 0) and np.all(np.diff(ratios[:, 1]) > 0)
for u in range(1, 7):
    r = ratios[u - 1]
    print(f"H{2*u} ratio to HF: LDA {r[0]:.3f}, PBE {r[1]:.3f}, OEP {r[2]:.3f}")
growth = alpha[6] - alpha[5]
print(f"alpha(H12)-alpha(H10), bohr^3: HF {growth[0]:.2f}, "
      f"LDA {growth[1]:.2f}, PBE {growth[2]:.2f}, OEP {growth[3]:.2f}")
print(f"H8 alpha CCSD: {cc_alpha:.2f} bohr^3")
print(f"H8 alpha OEP, other potential basis: {alt_alpha:.2f} bohr^3")
print(f"H4 alpha LDA, finer grid: {fine_alpha:.2f} bohr^3")

print("central drop of xc potential / (F*cell); applied field gives +1:")
for u, d in drops.items():
    print(f"H{2*u} drop: LDA {d[0]:+.4f}, PBE {d[1]:+.4f}, OEP {d[2]:+.4f}")
assert drops[6][2] < -0.05
for q in (0, 1):
    assert drops[6][q] > 0.3 * drops[6][2]            # no real counteraction
    assert abs(drops[6][q]) < abs(drops[2][q])        # end effect fades

# H12: exchange the ingredients of the response (mol, grid, g are those of H12)
a_hf, a_lda, a_pbe, a_oep = alpha[6]
lda0 = mean_field(mol, LDA, 0.0)
hf0 = mean_field(mol, None, 0.0)
oep0 = solve_oep(mol, 0.0, lda0.get_fock(), g)
dvx = (oep["vx"] - oep0["vx"]) / FIELD
on_lda = PairResponse(mol, lda0.mo_energy, lda0.mo_coeff, grid)
on_oep = PairResponse(mol, oep0["e"], oep0["c"], grid)
lda_linear = on_lda.alpha(True)
oep_linear = on_oep.alpha(False, dvx)
assert abs(lda_linear / a_lda - 1) < 5e-3
assert abs(oep_linear / a_oep - 1) < 1e-2
assert on_lda.f_max < 0
hartree_only = on_lda.alpha(False)
assert hartree_only < lda_linear
oep_orb_lda_kernel = on_oep.alpha(True)
lda_orb_oep_response = on_lda.alpha(False, dvx)
half = 0.5 * (a_lda - a_oep)
assert oep_orb_lda_kernel - a_oep > half
assert lda_orb_oep_response - a_oep < half
assert a_oep - a_hf < 0.5 * (a_lda - a_hf)
x_only = polarizability(mol, mean_field(mol, "lda_x,", FIELD).make_rdm1())
assert x_only - a_hf > 0.5 * (a_lda - a_hf)

print("H12, alpha in bohr^3 from linear response:")
print(f"  LDA orbitals, LDA kernel: {lda_linear:.2f}")
print(f"  LDA orbitals, Hartree response only: {hartree_only:.2f}")
print(f"  LDA orbitals, OEP exchange response: {lda_orb_oep_response:.2f}")
print(f"  OEP orbitals, LDA kernel: {oep_orb_lda_kernel:.2f}")
print(f"  OEP orbitals, OEP exchange response: {oep_linear:.2f}")
print(f"H12 alpha, exchange-only LDA, finite field: {x_only:.2f} bohr^3")
homo = mol.nelectron // 2 - 1
gap_of = [e[homo + 1] - e[homo] for e in
          (hf0.mo_energy, lda0.mo_energy, oep0["e"])]
print(f"H12 orbital gap, hartree: HF {gap_of[0]:.4f}, LDA {gap_of[1]:.4f}, "
      f"OEP {gap_of[2]:.4f}")
print(f"H12 zero-field energy OEP-HF: "
      f"{1e3 * (oep0['energy'] - hf0.e_tot):.3f} millihartree")
angstrom3 = (constants.physical_constants["Bohr radius"][0] * 1e10) ** 3
print(f"H12 alpha in angstrom^3: HF {a_hf*angstrom3:.2f}, "
      f"LDA {a_lda*angstrom3:.2f}, PBE {a_pbe*angstrom3:.2f}")
print("tests ok")
```

Printed output:

```
bond 2.0 bohr, gap 3.0 bohr, cell 5.0 bohr, field 0.0005 au
basis 6-31G**; polarizabilities alpha_zz in bohr^3
dimers V/T=0.5: cancelled fraction 0.4879 (inversion), 0.4880 (formula)
dimers V/T=1.0: cancelled fraction 0.7037 (inversion), 0.7037 (formula)
H2 alpha: HF 11.31, LDA 10.82, PBE 10.56, OEP 11.31
H4 alpha: HF 30.56, LDA 33.99, PBE 32.85, OEP 30.43
H6 alpha: HF 54.43, LDA 67.70, PBE 64.73, OEP 55.88
H8 alpha: HF 80.45, LDA 108.57, PBE 102.87, OEP 85.77
H10 alpha: HF 107.54, LDA 154.19, PBE 145.00, OEP 116.42
H12 alpha: HF 135.19, LDA 202.80, PBE 189.56, OEP 146.87
H2 ratio to HF: LDA 0.956, PBE 0.934, OEP 1.000
H4 ratio to HF: LDA 1.112, PBE 1.075, OEP 0.996
H6 ratio to HF: LDA 1.244, PBE 1.189, OEP 1.027
H8 ratio to HF: LDA 1.350, PBE 1.279, OEP 1.066
H10 ratio to HF: LDA 1.434, PBE 1.348, OEP 1.083
H12 ratio to HF: LDA 1.500, PBE 1.402, OEP 1.086
alpha(H12)-alpha(H10), bohr^3: HF 27.65, LDA 48.61, PBE 44.55, OEP 30.45
H8 alpha CCSD: 68.77 bohr^3
H8 alpha OEP, other potential basis: 86.37 bohr^3
H4 alpha LDA, finer grid: 33.99 bohr^3
central drop of xc potential / (F*cell); applied field gives +1:
H4 drop: LDA +0.0476, PBE +0.0424, OEP -0.2491
H8 drop: LDA +0.0152, PBE +0.0134, OEP -0.5072
H12 drop: LDA +0.0073, PBE +0.0062, OEP -0.5881
H12, alpha in bohr^3 from linear response:
  LDA orbitals, LDA kernel: 202.76
  LDA orbitals, Hartree response only: 178.66
  LDA orbitals, OEP exchange response: 151.27
  OEP orbitals, LDA kernel: 191.95
  OEP orbitals, OEP exchange response: 146.87
H12 alpha, exchange-only LDA, finite field: 209.72 bohr^3
H12 orbital gap, hartree: HF 0.4862, LDA 0.1682, OEP 0.1740
H12 zero-field energy OEP-HF: 15.599 millihartree
H12 alpha in angstrom^3: HF 20.03, LDA 30.05, PBE 28.09
tests ok
```
